# Inverse-square lattice scaling of a one-electron F-centre transition

## An electron in place of an ion

Remove a negative ion from an ionic crystal and leave an electron in the vacancy. The surrounding positive ions hold the electron there, and it can absorb light that the perfect crystal transmits. Such a defect is a colour centre. Among crystals with the same structure, those with larger lattice parameters tend to absorb at lower photon energies. How should the absorption energy depend on the lattice parameter?

The simplest answer treats the vacancy as a box. A larger box allows a longer electron wavelength, and so a smaller kinetic energy. The model below turns this into an inverse-square law and shows what the law requires.

The derivation concerns one electron. In an alkali halide, a halide vacancy with one electron is the F centre. In an oxide such as MgO, the missing ion had charge $-2e$, so the one-electron defect is the F$^+$ centre. The neutral F centre of an oxide holds two electrons, whose mutual repulsion is not treated here.

## The model

The electron is given the bare mass $m$, as if the cavity were empty space. This is an assumption of the model. The cavity is a cube of edge $L$, with

$$V=0\ \text{for}\ 0<x,y,z<L,\qquad V=\infty\ \text{elsewhere}.$$

The walls do not move during absorption. Spin plays no part, because neither $V$ nor the electric-dipole interaction acts on it.

In the rocksalt structure the cubic lattice parameter $a$ is twice the nearest-neighbour distance $d$. We place the six cube faces through the six neighbouring cations, so that $L=2d=a$. This is a modelling choice. More generally we write $L=\kappa a$, where $\kappa$ is a pure number.

## The energy levels

Inside the cube the Schrödinger equation is

$$-\frac{\hbar^2}{2m}\left(\frac{\partial^2}{\partial x^2}+\frac{\partial^2}{\partial y^2}+\frac{\partial^2}{\partial z^2}\right)\psi=\mathcal E\psi .$$

Put $\psi=X(x)Y(y)Z(z)$ and divide by $\psi$:

$$-\frac{\hbar^2}{2m}\left(\frac{X''}{X}+\frac{Y''}{Y}+\frac{Z''}{Z}\right)=\mathcal E .$$

Each term depends on a different coordinate, yet their sum is constant. Each term must therefore be constant. For the first, write $X''=-k^2X$, with solution $X=A\sin kx+B\cos kx$.

The wave function vanishes at the walls. At $x=0$ this gives $B=0$. At $x=L$ it gives $\sin kL=0$, hence $k=n\pi/L$ with $n=1,2,\ldots$. The value $n=0$ would make the wave function zero everywhere, and a negative $n$ only changes its sign. A zero constant would give a linear function, and a constant of the opposite sign would give hyperbolic functions. Neither can vanish at both walls unless it vanishes throughout.

Normalization requires $A^2\int_0^L\sin^2(n\pi x/L)\,dx=A^2L/2=1$, so

$$X_n(x)=\sqrt{\frac2L}\,\sin\frac{n\pi x}{L}.$$

The other two directions give the same result. Adding the three energies and using $\hbar=h/2\pi$,

$$\mathcal E_{n_1n_2n_3}=\frac{\hbar^2\pi^2}{2mL^2}(n_1^2+n_2^2+n_3^2)=\frac{h^2}{8mL^2}(n_1^2+n_2^2+n_3^2).$$

The ground state is $(1,1,1)$, with sum of squares 3. The next level has one quantum number raised to 2, with sum $4+1+1=6$. It contains three states: $(2,1,1)$, $(1,2,1)$ and $(1,1,2)$. The energy difference is

$$\boxed{E=\frac{3h^2}{8mL^2}=\frac{3\pi^2\hbar^2}{2mL^2}}$$

## Does light drive this transition?

For light polarized along $x$, the strength of the transition depends on the matrix element of $x$. Between $(1,1,1)$ and $(2,1,1)$ the $y$ and $z$ integrals equal 1 by normalization. What remains is

$$x_{21}=\frac2L\int_0^L x\sin\frac{\pi x}{L}\sin\frac{2\pi x}{L}\,dx .$$

The identity $2\sin\alpha\sin\beta=\cos(\alpha-\beta)-\cos(\alpha+\beta)$ turns this into

$$x_{21}=\frac1L\int_0^L x\left(\cos\frac{\pi x}{L}-\cos\frac{3\pi x}{L}\right)dx .$$

For an odd integer $q$, integration by parts gives

$$\int_0^L x\cos\frac{q\pi x}{L}\,dx=\frac{L^2}{q^2\pi^2}(\cos q\pi-1)=-\frac{2L^2}{q^2\pi^2},$$

because the boundary term contains $\sin q\pi=0$. Using $q=1$ and $q=3$,

$$x_{21}=-\frac{2L}{\pi^2}\left(1-\frac19\right)=-\frac{16L}{9\pi^2}.$$

This is not zero, so the transition is allowed. Its sign depends on the arbitrary signs of the wave functions. The dimensionless oscillator strength is

$$f=\frac{2mE}{\hbar^2}|x_{21}|^2=\frac{3\pi^2}{L^2}\,\frac{256L^2}{81\pi^4}=\frac{256}{27\pi^2}\approx0.961 .$$

Numerical integration for all final states up to $n=20$ gives a summed strength of 0.9999. The first line therefore carries about 96% of the strength in this model, and it is the natural one to identify with the main absorption band.

## The lattice scaling

Insert $L=\kappa a$:

$$E(a)=\frac{3h^2}{8m\kappa^2}\,\frac1{a^2}.$$

If $m$ and $\kappa$ are the same in two crystals, the prefactor cancels from their ratio:

$$\frac{E_2}{E_1}=\left(\frac{a_1}{a_2}\right)^2 .$$

Define the local exponent $p=-d\ln E/d\ln a$. Here $\ln E=\text{constant}-2\ln a$, so $p=2$.

The condition on $\kappa$ matters. Suppose instead that $L=a+b$, with a length $b$ that stays fixed from crystal to crystal. Then $E=C(a+b)^{-2}$, where $C=3h^2/8m$, and

$$p=-\frac aE\frac{dE}{da}=\frac{2a}{a+b}.$$

A positive $b$ gives $p<2$, and a negative $b$ gives $p>2$. The inverse square requires the cavity to grow in proportion to the lattice.

## The exponent does not need a cube

Consider any hard-wall cavity whose shape is fixed and whose linear dimensions are proportional to $a$. Measure position in units of $a$ by writing $\mathbf r=a\mathbf s$. Each derivative with respect to $\mathbf r$ brings a factor $1/a$, so

$$-\frac{\hbar^2}{2m}\nabla_{\mathbf r}^2=-\frac{\hbar^2}{2ma^2}\nabla_{\mathbf s}^2 .$$

The boundary in the variable $\mathbf s$ is the same for every crystal. So are the eigenvalues of $-\nabla_{\mathbf s}^2$. Every level, and every difference of levels, is then proportional to $a^{-2}$.

A sphere of radius $R$ shows what shape does change. Write the radial wave function as $u(r)/r$. The lowest state without angular momentum has $u=\sin kr$, and $u(R)=0$ gives $kR=\pi$. With one unit of angular momentum, the solution that is regular at the centre is $u=\sin(kr)/(kr)-\cos kr$. With $\zeta=kR$, the wall condition becomes $\tan\zeta=\zeta$, whose first positive root is $\zeta=4.4934$. Thus

$$E_{\text{sphere}}=\frac{\hbar^2}{2mR^2}(\zeta^2-\pi^2).$$

For equal volumes, $4\pi R^3/3=L^3$, so $R$ is proportional to $L$ and the exponent is again 2. The prefactor is about 9% smaller than for the cube.

## Worked example: two rocksalt oxides

Take $a_1=0.42$ nm and $a_2=0.48$ nm, roughly the lattice parameters of MgO and CaO, and set $\kappa=1$ in both. With $h^2/8m=0.3760$ eV nm²,

$$E_1=\frac{3(0.3760)}{(0.42)^2}\ \text{eV}=6.395\ \text{eV},$$

$$E_2=\frac{3(0.3760)}{(0.48)^2}\ \text{eV}=4.90\ \text{eV}.$$

The first energy is $1.025\times10^{-18}$ J and corresponds to a vacuum wavelength of 194 nm. The ratio is $(0.42/0.48)^2=0.766$: a lattice parameter larger by 14% lowers the transition energy by 23%.

In the first crystal the ground level lies 6.395 eV above the cavity floor and the excited level 12.790 eV above it. The ground level equals the transition energy because $6-3=3$. It is not an ionization energy, since infinite walls permit no escape.

As a test, the three-dimensional equation was solved on a grid without separating the variables. It gave a threefold excited level, transition energies of 6.395 and 4.896 eV, and an exponent of 1.9998. These agree with the formula within the grid error.

## Walls of finite height

Real ions do not form impenetrable walls. To estimate the effect, let the potential in each direction be zero inside the width $L$ and $V_0$ outside, and add the three directional potentials. The problem remains separable. Its price is an artificial height of $2V_0$ or $3V_0$ beyond the edges and corners. The transition raises the level in one direction only, so a one-dimensional well suffices.

Measure $x$ from the centre of the well and define

$$k_0=\frac{\sqrt{2mV_0}}{\hbar},\qquad q=\sqrt{k_0^2-k^2}.$$

Outside, the wave function decays as $e^{-q|x|}$. The ground state is $\cos kx$ inside. Continuity of $\psi'/\psi$ at $x=L/2$ gives $k\tan(kL/2)=q$. Therefore

$$\cos^2\frac{kL}{2}=\frac1{1+q^2/k^2}=\frac{k^2}{k_0^2},\qquad \frac{kL}{2}=\frac\pi2-\arcsin\frac{k}{k_0}.$$

The first excited state is $\sin kx$ inside. Matching gives $-k\cot(kL/2)=q$, so $\sin(kL/2)=k/k_0$. The negative cotangent places $kL/2$ between $\pi/2$ and $\pi$, hence $kL/2=\pi-\arcsin(k/k_0)$. Both results have the form

$$kL+2\arcsin\frac{k}{k_0}=n\pi,\qquad n=1,2.$$

When $V_0\to\infty$, the arcsine vanishes and the hard-wall result returns. For small $k/k_0$, replace the arcsine by its argument and define $\delta=1/k_0$:

$$k(L+2\delta)\approx n\pi .$$

The electron behaves as if each wall had moved outward by $\delta$.

For a rough wall height, use the magnitude of the electrostatic energy of an electron at the vacancy centre in a lattice of point ions with charges $\pm Ze$:

$$V_0=\frac{\alpha Ze^2}{4\pi\varepsilon_0d},\qquad \alpha=1.74756,\quad Z=2.$$

Here $\alpha$ is the Madelung constant. In the first crystal $V_0=23.97$ eV and $\delta=0.040$ nm. The full matching condition lowers the transition from 6.40 to 4.43 eV, or by 31%. The approximate edge $L+2\delta$ gives 4.52 eV, which is 2% above the full solution of this well.

The exponent changes too. Since $V_0\propto1/a$, $\delta\propto\sqrt a$ and $d\delta/da=\delta/(2a)$. Differentiating $E\approx C(a+2\delta)^{-2}$,

$$p\approx\frac{2a}{a+2\delta}\left(1+2\frac{d\delta}{da}\right)=\frac{2(a+\delta)}{a+2\delta}.$$

This gives 1.84, while the full matching condition gives 1.82. The exponent falls below 2 because the penetration length grows more slowly than the lattice.

## An uneven cavity floor

A constant potential inside the cavity shifts both levels equally and cancels from $E$. The potential of the ions is not constant. For point ions, the electron's potential energy is

$$U(\mathbf r)=-\frac{Ze^2}{4\pi\varepsilon_0d}\,S(\mathbf r/d),$$

where the dimensionless function $S$ is fixed by the crystal structure. First-order perturbation theory averages $U$ over the hard-wall densities. Reflection symmetry prevents $U$ from mixing the three excited states, so

$$\Delta E=-\frac{Ze^2}{4\pi\varepsilon_0d}\left(\langle S\rangle_{211}-\langle S\rangle_{111}\right).$$

The bracket is $-0.1125$, giving $\Delta E=+1.54$ eV in the first crystal. The averages do not depend on $a$ when they are expressed in the scaled coordinate, so $\Delta E\propto1/a$. The exponent of the sum $E+\Delta E$ is then

$$p=\frac{2E+\Delta E}{E+\Delta E}=\frac{2(6.40)+1.54}{6.40+1.54}=1.81 .$$

These are first-order values, and the shift is 24% of $E$. Higher orders are not small here: the wave functions adjust to the uneven floor, which removes most of the upward shift. Solving the hard-wall cube with $U$ included to all orders gives a shift of about $+0.46$ eV in the first crystal and $+0.21$ eV in the second, a local exponent of 2.14 in the first crystal, and an exponent of about 2.2 between the two. The first-order numbers therefore show only that the floor matters, not how large its final effect is. The finite-wall and uneven-floor estimates should not be added, because both represent the potential of the same ions. Point charges also omit the repulsion that an electron feels from the occupied shells of real ions.

## Relaxation, heat and vibration

Suppose the neighbouring cations move outward by 5%, an assumed value. Then $E$ is divided by $(1.05)^2$ and falls to 5.80 eV. If the percentage is the same in every crystal, $\kappa$ is still constant and $p=2$ survives.

With a rough linear expansion coefficient of $10^{-5}$ K$^{-1}$, a temperature rise of 700 K lengthens the cavity by 0.7%. The transition falls by about 0.09 eV.

Vibrations broaden the line. Consider one breathing mode in which all six cations, each of mass $M$, move radially by $u$. Then $L=2(d+u)$, and to first order

$$E(u)=E\left(1+\frac ud\right)^{-2}\approx E\left(1-\frac{2u}{d}\right).$$

The moving mass is $6M$. Half the mean energy of a harmonic oscillator is potential energy, so

$$\frac12(6M)\omega^2\langle u^2\rangle=\frac{\hbar\omega}{4}\coth\frac{\hbar\omega}{2k_BT}.$$

For $M=24$ u, an assumed quantum $\hbar\omega=0.05$ eV and $T=300$ K, the root-mean-square displacement is 0.00197 nm. If the ions stand still during absorption, the standard deviation of the transition energy is

$$\sigma=\frac{2Eu_{\text{rms}}}{d}=\frac{2(6.40)(0.00197)}{0.21}\ \text{eV}=0.12\ \text{eV}.$$

A Gaussian line then has a full width at half maximum of $2\sqrt{2\ln2}\,\sigma=0.28$ eV. This is the breathing contribution only, and it is not the larger one. The $x$-polarized line depends on the edge along $x$ alone, so motions that lengthen one edge while shortening others also shift it. If the six cations move radially and independently at the same frequency, each has mean-square displacement $6u_{\text{rms}}^2$. The edge along $x$ then has variance $12u_{\text{rms}}^2$ instead of $4u_{\text{rms}}^2$, and the width grows by $\sqrt3$ to about 0.49 eV. Further modes are left out.

## Comparison with real oxides

The F$^+$ absorption lies at roughly 5 eV in MgO and 3.7 eV in CaO. The hard-wall values, 6.4 and 4.9 eV, are too high by roughly 30% of the measured energies. The finite-wall estimate moves the MgO-like value down by about 2 eV, to below the measured one, while the uneven floor moves it up, further from the measured one, though by about 0.5 eV rather than the first-order 1.5 eV. The neglected potential of the ions is therefore large enough to matter, but these estimates do not settle the cause of the discrepancy. The rough measured energies have a ratio of 0.74, against 0.77 from the inverse square. Taken literally, they imply an exponent of about 2.3. A change of 0.1 eV in the CaO energy alone would alter that exponent by about 0.2, so this pair cannot establish a precise power law. The model supplies the energy scale and the direction of the trend; its exponent of 2 holds under the stated conditions of fixed mass, fixed shape, fixed $\kappa$, a flat floor and hard walls. The numerical output lists the hard-wall, finite-wall, first-order floor and breathing-mode values; the all-order floor values, the six-ion width and the measured energies are not part of it.

## Calculated quantities

```
lattice parameter, crystal 1: 0.42 nm
lattice parameter, crystal 2: 0.48 nm
h^2/(8m): 0.3760 eV nm^2
ground level (111), crystal 1: 6.395 eV
excited level (211), crystal 1: 12.790 eV
transition energy, crystal 1: 6.395 eV
transition energy, crystal 1: 1.025e-18 J
wavelength, crystal 1: 193.9 nm
transition energy, crystal 2: 4.896 eV
energy ratio, crystal 2 to 1: 0.7656
3D grid transition, crystal 1: 6.395 eV
3D grid transition, crystal 2: 4.896 eV
exponent from 3D grid: 1.9998
dipole length, crystal 1: 0.0757 nm
oscillator strength of the line: 0.9607
strength sum up to n = 20: 0.9999
equal-volume sphere radius: 0.2605 nm
first p root of the sphere: 4.4934
equal-volume sphere transition: 5.793 eV
ion charge number: 2
Madelung constant: 1.74756
wall height: 23.97 eV
penetration length delta: 0.0399 nm
finite-wall transition: 4.433 eV
finite-wall local exponent: 1.815
transition with edge L+2delta: 4.517 eV
exponent from 2(a+delta)/(a+2delta): 1.840
ionic-sum difference, excited-ground: -0.1125
uneven-floor first-order shift: +1.54 eV
local exponent with uneven floor: 1.81
assumed outward relaxation: 5 %
transition after relaxation: 5.801 eV
relaxation shift: -0.595 eV
assumed linear expansion: 1e-05 1/K
temperature rise: 700 K
thermal-expansion shift: -0.089 eV
cation mass: 24 u
breathing-mode quantum: 0.05 eV
temperature for line width: 300 K
rms radial displacement: 0.00197 nm
standard deviation of energy: 0.120 eV
full width at half maximum: 0.28 eV
```
